# How an asymmetric excess energy shifts an alloy's critical composition: a numerical check

```python
"""Critical composition of a slightly asymmetric binary solution.

Result under test: for the free energy per site
    g = theta*(x ln x + (1-x) ln(1-x)) + x(1-x)*(L0 + L1*(1-2x)),
the critical composition is x_c = 1/2 - 3*L1/(4*L0) to first order in L1.
x: composition; theta = k_B*T; L0 > 0 and L1: interaction energies.
The optional term L2*(1-2x)**2 inside the bracket tests the model's limits.
Energies are in eV per site. The example is In(x)Ga(1-x)N with rough
model parameters; a site is then a cation site.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k, e as charge
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30
KB = k / charge


def excess(x, L0, L1, L2=0.0):
    u = 1 - 2*x
    return x*(1-x)*(L0 + L1*u + L2*u**2)


def free_energy(x, theta, L0, L1, L2=0.0):
    ideal = x*mp.log(x) + (1-x)*mp.log(1-x)
    return theta*ideal + excess(x, L0, L1, L2)


def critical_point(g, x_guess, theta_guess):
    """Solve g'' = g''' = 0 using numerical derivatives of g itself."""
    def conditions(x, theta):
        def at_theta(s):
            return g(s, theta)
        return [mp.diff(at_theta, x, 2), mp.diff(at_theta, x, 3)]
    root = mp.findroot(conditions, (mp.mpf(x_guess), mp.mpf(theta_guess)),
                       maxsteps=40)
    return root[0], root[1]


def formula_critical(L0, L1):
    r = L1/L0
    u = 3*r/(1 + mp.sqrt(1 + 27*r**2))
    return (1-u)/2, (1-u**2)*(L0 + 3*L1*u)/2


def common_tangent(g, theta, middle, half_width):
    """Midpoint and half width of the two coexisting compositions."""
    def at_theta(s):
        return g(s, theta)

    def conditions(m, d):
        left, right = m-d, m+d
        slope_l = mp.diff(at_theta, left)
        slope_r = mp.diff(at_theta, right)
        rise = at_theta(right) - at_theta(left)
        return [(slope_r-slope_l)/d, (rise - d*(slope_l+slope_r))/d**3]
    root = mp.findroot(conditions, (mp.mpf(middle), mp.mpf(half_width)),
                       maxsteps=40)
    return root[0], abs(root[1])


# Expansion coefficients, from the definition of a critical point.
def unit_critical(ratio):
    r = mp.mpf(ratio)
    return critical_point(lambda x, t: free_energy(x, t, mp.mpf(1), r),
                          0.48, 0.49)


small = mp.mpf("0.0001")
x_plus, theta_plus = unit_critical(small)
x_minus, _ = unit_critical(-small)
linear_coefficient = (x_plus-x_minus)/(2*small)
temperature_coefficient = (2*theta_plus-1)/small**2
medium = mp.mpf("0.01")
x_medium, _ = unit_critical(medium)
cubic_coefficient = (x_medium - 0.5 + 3*medium/4)/medium**3
assert abs(linear_coefficient + mp.mpf(3)/4) < 1e-6
assert abs(temperature_coefficient - mp.mpf(9)/4) < 1e-4
assert abs(cubic_coefficient - mp.mpf(81)/16) < 0.02

# Count all positive-temperature extrema of the spinodal by differences.
grid = np.linspace(0, 1, 2001)
step = grid[1]-grid[0]
inside = grid[1:-1]
for ratio in (-3.0, -1.0, -0.3, 0.08, 0.3, 1.0, 3.0):
    energy = excess(grid, 1.0, ratio)
    curvature = (energy[2:]-2*energy[1:-1]+energy[:-2])/step**2
    spinodal = -inside*(1-inside)*curvature
    positive = spinodal[spinodal > 1e-7]
    changes = np.diff(np.sign(np.diff(positive)))
    assert np.count_nonzero(changes) == 1

# Main example.
L0, L1 = 0.26, 0.02


def g_example(x, theta):
    return free_energy(x, theta, L0, L1)


x_linear = 0.5 - 3*L1/(4*L0)
x_c, theta_c = critical_point(g_example, 0.46, 0.13)
x_formula, theta_formula = formula_critical(L0, L1)
assert abs(x_c-x_formula) < 1e-12
assert abs(theta_c-theta_formula) < 1e-12
fourth = mp.diff(lambda x: g_example(x, theta_c), x_c, 4)
u_c = 1-2*x_c
assert fourth > 0
assert abs(fourth - 32*theta_c*(1+3*u_c**2)/(1-u_c**2)**3) < 1e-10

# Independent road: common tangents extrapolated to the critical point.
tangents = []
for t in (0.002, 0.001):
    tangents.append(common_tangent(g_example, theta_c*(1-t), x_c,
                                   mp.sqrt(0.75*t)))
x_tangent = 2*tangents[1][0] - tangents[0][0]
width_limit = 2*tangents[1][1]**2 - tangents[0][1]**2
assert abs(x_tangent-x_c) < 2e-5
assert abs(width_limit) < 2e-5

# Coexistence and spinodal at the growth temperature.
T_growth = 1050.0
theta_growth = KB*T_growth
t_final = float(1-theta_growth/theta_c)
middle, half = common_tangent(g_example, theta_c*0.99, x_c, 0.087)
for t in [0.02, 0.04, 0.08, 0.12, 0.16, 0.20, 0.24, 0.28, t_final]:
    middle, half = common_tangent(g_example, theta_c*(1-t), middle, half)
x_low, x_high = middle-half, middle+half
assert 0 < x_low < x_c < x_high < 1
g_low = g_example(x_low, theta_growth)
slope = (g_example(x_high, theta_growth)-g_low)/(x_high-x_low)
for point in np.linspace(0.001, 0.999, 500):
    x = mp.mpf(float(point))
    gap = g_example(x, theta_growth)-g_low-slope*(x-x_low)
    assert gap > -1e-12


def growth_curvature(x):
    return float(mp.diff(lambda s: g_example(s, theta_growth),
                         mp.mpf(x), 2))


s_low = brentq(growth_curvature, 0.01, float(x_c))
s_high = brentq(growth_curvature, float(x_c), 0.99)
for x in (s_low, s_high):
    u = 1-2*x
    assert abs((1-u*u)*(L0+3*L1*u)/2-theta_growth) < 1e-9

# Next excess term: test its effect on the linear slope, then size it.
L2 = 0.005
tiny = 1e-5
x_tiny, _ = critical_point(
    lambda x, t: free_energy(x, t, L0, tiny, L2), 0.49, 0.127)
predicted_slope = -3/(4*(L0-7*L2))
assert abs(((x_tiny-0.5)/tiny)/predicted_slope-1) < 1e-5
x_L2, theta_L2 = critical_point(
    lambda x, t: free_energy(x, t, L0, L1, L2), 0.44, 0.13)

# Temperature-dependent L0: the values at the critical point must enter.
T_scale = 10000.0


def L0_of_theta(theta):
    return L0*(1-theta/(KB*T_scale))


x_vib, theta_vib = critical_point(
    lambda x, t: free_energy(x, t, L0_of_theta(t), L1), 0.44, 0.115)
L0_vib = L0_of_theta(theta_vib)
x_check, theta_check = formula_critical(L0_vib, L1)
assert abs(x_vib-x_check) < 1e-12
assert abs(theta_vib-theta_check) < 1e-12


# Short-range order: minimized quasi-chemical pair free energy.
def pair_free_energy(x, theta, neighbours, asymmetry):
    z = mp.mpf(neighbours)
    bond = (L0+asymmetry*(1-2*x))/z
    product = x*(1-x)
    factor = mp.exp(2*bond/theta)-1
    unlike = 2*product/(1+mp.sqrt(1+4*factor*product))
    aa, bb = 1-x-unlike, x-unlike
    pairs = aa*mp.log(aa)+bb*mp.log(bb)+2*unlike*mp.log(unlike)
    sites = x*mp.log(x)+(1-x)*mp.log(1-x)
    return z*bond*unlike+theta*(z*pairs/2-(z-1)*sites)


z_cation = 12
x_pair, theta_pair = critical_point(
    lambda x, t: pair_free_energy(x, t, z_cation, L1), 0.44, 0.12)
x_sym, theta_sym = critical_point(
    lambda x, t: pair_free_energy(x, t, z_cation, 0.0), 0.49, 0.118)
assert abs(x_sym-0.5) < 1e-10
bethe = L0/(z_cation*mp.log(mp.mpf(z_cation)/(z_cation-2)))
assert abs(theta_sym-bethe) < 1e-10
x_many, theta_many = critical_point(
    lambda x, t: pair_free_energy(x, t, 1000000, L1), 0.44, 0.13)
assert abs(x_many-x_c) < 1e-5 and abs(theta_many-theta_c) < 1e-5

# Coherency energy for an isotropic misfit in a hexagonal crystal.
C11, C12, C13, C33, C44 = 300.0, 130.0, 100.0, 300.0, 70.0
misfit, site_volume = 0.10, 0.027


def elastic_modulus(angle):
    """Energy density / strain squared; angle is measured from the c axis."""
    s, c = np.sin(angle), np.cos(angle)
    stress_a, stress_c = C11+C12+C13, 2*C13+C33
    force = np.array([stress_a*s, stress_c*c])
    off = (C13+C44)*s*c
    stiffness = np.array([[C11*s*s+C44*c*c, off],
                          [off, C44*s*s+C33*c*c]])
    relaxed = force @ np.linalg.solve(stiffness, force)
    return 0.5*(2*stress_a+stress_c-relaxed)


direct_c = minimize_scalar(
    lambda ez: C11+C12+2*C13*ez+0.5*C33*ez**2).fun
direct_a = minimize_scalar(
    lambda ex: 0.5*(C11*ex**2+C11+C33)+C12*ex+C13*ex+C13).fun
assert abs(elastic_modulus(0)-direct_c) < 1e-6
assert abs(elastic_modulus(np.pi/2)-direct_a) < 1e-6
angles = np.linspace(0, np.pi/2, 901)
moduli = np.array([elastic_modulus(angle) for angle in angles])
soft_index = int(np.argmin(moduli))
soft_modulus = moduli[soft_index]
elastic_energy = soft_modulus*1e9*site_volume*1e-27/charge*misfit**2
chemical = excess(grid, L0, L1)
coherent = chemical+elastic_energy*(grid-0.5)**2
chemical_curvature = np.diff(chemical, 2)/step**2
coherent_curvature = np.diff(coherent, 2)/step**2
assert chemical_curvature.min() < 0
assert coherent_curvature.min() > 0
assert elastic_energy > L0+3*abs(L1)


def show(label, value, digits=4, unit=""):
    print(f"{label}: {float(value):.{digits}f} {unit}".rstrip())


print("Expansion tests, with r = L1/L0")
show("Linear coefficient of x_c", linear_coefficient, 6)
show("Cubic coefficient of x_c (r = 0.01)", cubic_coefficient, 4)
show("Coefficient of r^2 in 2 theta_c/L0", temperature_coefficient, 5)
print("InGaN example: rough model parameters, x = In fraction")
show("L0", L0, 3, "eV per cation")
show("L1", L1, 3, "eV per cation")
show("r", L1/L0, 5)
show("Linear shift", x_linear-0.5, 5)
show("Linear x_c", x_linear, 5)
show("Full x_c", x_c, 5)
show("Full shift", x_c-0.5, 5)
show("Linear-shift excess error", 100*((x_linear-0.5)/(x_c-0.5)-1), 2, "%")
show("Leading error estimate 27 r^2/4", 675*(L1/L0)**2, 2, "%")
show("x_c from common tangents", x_tangent, 5)
show("theta_c", theta_c, 5, "eV")
show("T_c", theta_c/KB, 1, "K")
show("T_c with L1 = 0", L0/(2*KB), 1, "K")
show("Growth temperature", T_growth, 0, "K")
show("Coexistence, low x", x_low)
show("Coexistence, high x", x_high)
show("Spinodal, low x", s_low)
show("Spinodal, high x", s_high)
print("Neglected effects, each added separately")
show("Assumed L2", L2, 3, "eV per cation")
show("Linear shift with L2", predicted_slope*L1, 5)
show("Full x_c with L2", x_L2, 5)
show("T_c with L2", theta_L2/KB, 1, "K")
show("Temperature scale in L0(T)", T_scale, 0, "K")
show("L0 at its critical temperature", L0_vib, 5, "eV per cation")
show("x_c with L0(T)", x_vib, 5)
show("T_c with L0(T)", theta_vib/KB, 1, "K")
show("Cation neighbours", z_cation, 0)
show("x_c with pair order", x_pair, 5)
show("T_c with pair order", theta_pair/KB, 1, "K")
print(f"C11, C12, C13: {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"C33, C44: {C33:.0f}, {C44:.0f} GPa")
show("Misfit strain per unit x", misfit, 2)
show("Volume per cation", site_volume, 3, "nm^3")
show("Softest angle from c axis", np.degrees(angles[soft_index]), 1, "deg")
show("Softest coherency modulus", soft_modulus, 1, "GPa")
show("Coherency coefficient e", elastic_energy, 4, "eV per cation")
show("Suppression threshold L0+3|L1|", L0+3*abs(L1), 3, "eV per cation")
show("Effective L0-e", L0-elastic_energy, 4, "eV per cation")
show("Minimum coherent curvature at T=0", coherent_curvature.min(), 4, "eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Expansion tests, with r = L1/L0
Linear coefficient of x_c: -0.750000
Cubic coefficient of x_c (r = 0.01): 5.0557
Coefficient of r^2 in 2 theta_c/L0: 2.25000
InGaN example: rough model parameters, x = In fraction
L0: 0.260 eV per cation
L1: 0.020 eV per cation
r: 0.07692
Linear shift: -0.05769
Linear x_c: 0.44231
Full x_c: 0.44444
Full shift: -0.05556
Linear-shift excess error: 3.85 %
Leading error estimate 27 r^2/4: 3.99 %
x_c from common tangents: 0.44444
theta_c: 0.13169 eV
T_c: 1528.2 K
T_c with L1 = 0: 1508.6 K
Growth temperature: 1050 K
Coexistence, low x: 0.0642
Coexistence, high x: 0.8945
Spinodal, low x: 0.1870
Spinodal, high x: 0.7343
Neglected effects, each added separately
Assumed L2: 0.005 eV per cation
Linear shift with L2: -0.06667
Full x_c with L2: 0.43680
T_c with L2: 1502.0 K
Temperature scale in L0(T): 10000 K
L0 at its critical temperature: 0.22541 eV per cation
x_c with L0(T): 0.43666
T_c with L0(T): 1330.3 K
Cation neighbours: 12
x_c with pair order: 0.43474
T_c with pair order: 1400.6 K
C11, C12, C13: 300, 130, 100 GPa
C33, C44: 300, 70 GPa
Misfit strain per unit x: 0.10
Volume per cation: 0.027 nm^3
Softest angle from c axis: 52.6 deg
Softest coherency modulus: 285.1 GPa
Coherency coefficient e: 0.4804 eV per cation
Suppression threshold L0+3|L1|: 0.320 eV per cation
Effective L0-e: -0.2204 eV per cation
Minimum coherent curvature at T=0: 0.3210 eV
ALL CHECKS PASSED
```
